# Width of a Thin-Film Diffraction Peak from N Crystal Planes: a program that tests the result

```python
# Result under test: N equal planes of spacing d have a kinematic Bragg peak
# whose FWHM W in q = 4 pi sin(theta)/lambda obeys N d W -> 4 u0 = 5.566,
# where sin(u0) = u0/sqrt(2). Widths are measured on explicit phase sums.
# g is the reflection amplitude of one plane; lengths are in nm, q in 1/nm.
import numpy as np
from scipy.optimize import brentq
from scipy.constants import physical_constants

u0 = brentq(lambda u: np.sin(u) - u / np.sqrt(2), 0.5, 3.0, xtol=1e-15)
limit = 4 * u0
c = u0**3 / (6 * (1 - np.sqrt(2) * np.cos(u0)))
scherrer = limit / (2 * np.pi)


def direct_intensity(q, count, spacing):
    phases = np.multiply.outer(np.asarray(q), np.arange(count) * spacing)
    return np.abs(np.exp(1j * phases).sum(axis=-1))**2


def direct_width(count, spacing, order=1):
    centre = 2 * np.pi * order / spacing

    def excess(delta):
        return direct_intensity(centre + delta, count, spacing) / count**2 - 0.5
    end = 2 * np.pi / (count * spacing)
    right = brentq(excess, 0, end, xtol=1e-15, rtol=1e-14)
    left = brentq(excess, -end, 0, xtol=1e-15, rtol=1e-14)
    return right - left


def closed_intensity(q, count, spacing):
    s = np.sin(q * spacing / 2)
    near = np.abs(s) < 1e-10
    ratio = np.sin(count * q * spacing / 2) / np.where(near, 1, s)
    return np.where(near, count**2, ratio**2)


def curve_width(q, intensity):
    k = int(np.argmax(intensity))
    half = intensity[k] / 2
    i = np.where(intensity[:k] < half)[0][-1]
    j = k + np.where(intensity[k:] < half)[0][0]

    def crossing(a, b):
        return q[a] + (half - intensity[a]) * (q[b] - q[a]) / (
            intensity[b] - intensity[a])
    return crossing(j - 1, j) - crossing(i, i + 1)


# Geometric sum, uniqueness of the half-maximum points, and the limit
d = 0.26
q_test = np.linspace(3.1, 40.3, 137)
for count in (2, 7, 40):
    assert np.allclose(direct_intensity(q_test, count, d),
                       closed_intensity(q_test, count, d), atol=1e-8)
for count in (3, 4, 10, 40):
    lobe = np.linspace(0, 2 * np.pi / (count * d), 400)
    assert np.all(np.diff(direct_intensity(lobe, count, d)) < 0)
    outside = np.linspace(lobe[-1], np.pi / d, 5000)
    highest = direct_intensity(outside, count, d).max() / count**2
    bound = 1 / (count * np.sin(np.pi / count))**2
    assert highest <= bound + 1e-12 and bound <= 4 / 27 + 1e-12
counts = [2, 3, 5, 10, 40, 200, 1000]
scaled = np.array([n * d * direct_width(n, d) for n in counts])
assert np.all(np.diff(scaled) < 0) and np.all(scaled > limit)
assert abs(scaled[-1] - limit) < 1e-5
assert abs(limit - 5.57) < 0.005
assert abs(scaled[0] - 2 * np.pi) < 1e-9
measured_c = (scaled[5] - limit) * counts[5]**2 / 4
assert abs(measured_c / c - 1) < 1e-3
assert abs(direct_width(40, d, 1) / direct_width(40, d, 3) - 1) < 1e-9

# Rough parameters for a textured ZnO film
N = 40
wavelength = 0.154
a_lattice = 0.325
q0 = 2 * np.pi / d
sin_theta = wavelength * q0 / (4 * np.pi)
theta = np.arcsin(sin_theta)
W_limit = limit / (N * d)
W_direct = direct_width(N, d)
angle_formula = np.degrees(scherrer * wavelength / (N * d * np.cos(theta)))
edges = q0 + np.array([-0.5, 0.5]) * W_direct
two_theta_edges = 2 * np.arcsin(wavelength * edges / (4 * np.pi))
angle_direct = np.degrees(np.diff(two_theta_edges)[0])
assert abs(angle_direct / angle_formula - 1) < 1e-3

# Neglected broadening: columns add in intensity, not in amplitude
size_sd = 4.0          # planes; Gaussian cut at three standard deviations
strain_sd = 0.003
resolution_deg = 0.10  # FWHM in two-theta
rms_motion = 0.01      # nm
form_ratio = 0.5       # squared form factor at q0 relative to q = 0
resolution_q = (np.radians(resolution_deg) * 2 * np.pi
                * np.cos(theta) / wavelength)
resolution_sd = resolution_q / (2 * np.sqrt(2 * np.log(2)))
nodes, weights = np.polynomial.hermite_e.hermegauss(11)
weights = weights / weights.sum()
q = np.linspace(q0 - 8 / (N * d), q0 + 8 / (N * d), 4001)


def envelope(qv):
    s = wavelength * qv / (4 * np.pi)
    angle = np.arcsin(s)
    lp = (1 + np.cos(2 * angle)**2) / (s**2 * np.cos(angle))
    return lp * form_ratio**((qv / q0)**2) * np.exp(-(qv * rms_motion)**2)


def film_profile(size=0.0, strain=0.0, resolution=0.0, factors=False):
    if size > 0:
        heights = np.arange(N - int(3 * size), N + int(3 * size) + 1)
        share = np.exp(-0.5 * ((heights - N) / size)**2)
        share = share / share.sum()
    else:
        heights, share = np.array([N]), np.array([1.0])
    strain_set = list(zip(nodes, weights)) if strain > 0 else [(0.0, 1.0)]
    shift_set = list(zip(nodes, weights)) if resolution > 0 else [(0.0, 1.0)]
    total = np.zeros_like(q)
    for x, wx in shift_set:
        qs = q + resolution * x
        part = np.zeros_like(q)
        for y, wy in strain_set:
            for height, p in zip(heights, share):
                part += wy * p * closed_intensity(qs, height,
                                                  d * (1 + strain * y))
        total += wx * part * (envelope(qs) if factors else 1.0)
    return total


W_ideal = curve_width(q, film_profile())
assert abs(W_ideal / W_direct - 1) < 1e-5
W_size = curve_width(q, film_profile(size=size_sd))
W_strain = curve_width(q, film_profile(strain=strain_sd))
W_resolution = curve_width(q, film_profile(resolution=resolution_sd))
profile_factors = film_profile(factors=True)
W_factors = curve_width(q, profile_factors)
factor_shift = q[np.argmax(profile_factors)] - q0
W_all = curve_width(q, film_profile(size_sd, strain_sd, resolution_sd, True))
assert W_size < W_ideal < W_strain and W_resolution > W_ideal
strain_only = 2 * np.sqrt(2 * np.log(2)) * q0 * strain_sd

# Absorption, with a rough attenuation length of the intensity
attenuation_length = 35000.0
loss = 1 - np.exp(-2 * N * d / (attenuation_length * sin_theta))
depth = np.arange(N) * d
damping = np.exp(-depth / (attenuation_length * sin_theta))
absorbed = np.abs(np.exp(1j * np.outer(q, depth)) @ damping)**2
W_absorption = curve_width(q, absorbed)
assert abs(W_absorption / W_ideal - 1) < 1e-5

# Thermal expansion between room and growth temperature
expansion = 4e-6
T_room, T_growth = 300.0, 450.0
thermal_shift = 2 * np.pi / (d * (1 + expansion * (T_growth - T_room))) - q0

# Multiple reflection: all 38 electrons per ZnO unit scatter in phase,
# an upper estimate of the strength of one bilayer. The strength is held
# constant across the peak, and absorption is left out.
radius = physical_constants["classical electron radius"][0] * 1e9
cell_area = np.sqrt(3) / 2 * a_lattice**2
g = radius * wavelength * (30 + 8) / (cell_area * sin_theta)


def multiple_reflection(count, strength):
    centre = q0 + 2 * strength / d
    span = 8 / (count * d) + 5 * strength / d
    qv = np.linspace(centre - span, centre + span, 4001)
    r = -1j * strength / (1 + 1j * strength)
    t = 1 / (1 + 1j * strength)
    phase = np.exp(1j * qv * d)
    reflected = np.zeros_like(phase)
    for _ in range(count):
        below = reflected * phase
        reflected = r + t**2 * below / (1 - r * below)
    power = np.abs(reflected)**2
    return curve_width(qv, power), power.max(), qv[np.argmax(power)] - q0


W_weak, peak_weak, _ = multiple_reflection(N, 1e-6)
assert abs(W_weak / W_direct - 1) < 1e-5
assert abs(peak_weak / (N * 1e-6)**2 - 1) < 1e-4
W_multi, peak_multi, shift_multi = multiple_reflection(N, g)
assert abs(W_multi / W_direct - 1) < 1e-3
N_one = round(1 / g)
W_one, peak_one, _ = multiple_reflection(N_one, g)
assert abs(peak_one / np.tanh(N_one * g)**2 - 1) < 0.01
N_four = round(4 / g)
W_four, peak_four, _ = multiple_reflection(N_four, g)
ratio_one = W_one * N_one * d / limit
ratio_four = W_four * N_four * d / limit
assert ratio_four > 2 and ratio_four > ratio_one > 1


def percent(width):
    return 100 * (width / W_ideal - 1)


print(f"Half-maximum root u0: {u0:.6f}")
print(f"Limit of N d W: {limit:.6f}")
print(f"Correction coefficient c: {c:.5f}; from sums: {measured_c:.5f}")
print(f"Scherrer constant K: {scherrer:.5f}")
for n, value in zip(counts, scaled):
    print(f"N = {n}: N d W from phase sum = {value:.6f}")
print(f"Example: N = {N}, d = {d:.3f} nm, Nd = {N*d:.2f} nm")
print(f"Wavelength: {wavelength:.3f} nm; in-plane a: {a_lattice:.3f} nm")
print(f"Bragg q: {q0:.4f} 1/nm; two-theta: {np.degrees(2*theta):.3f} deg")
print(f"Width, limiting law: {W_limit:.5f} 1/nm")
print(f"Width, phase sum: {W_direct:.5f} 1/nm")
print(f"Finite-N width excess: {100*(W_direct/W_limit-1):.4f} %")
print(f"Angular width, formula: {angle_formula:.4f} deg")
print(f"Angular width, phase sum: {angle_direct:.4f} deg")
print(f"Height spread: {size_sd:.1f} planes rms = {size_sd*d:.2f} nm")
print(f"Width change, height spread: {percent(W_size):.2f} %")
print(f"Strain spread: {100*strain_sd:.2f} % rms")
print(f"Strain-only FWHM: {strain_only:.4f} 1/nm")
print(f"Width change, strain spread: {percent(W_strain):.2f} %")
print(f"Resolution: {resolution_deg:.2f} deg = {resolution_q:.4f} 1/nm")
print(f"Width change, resolution: {percent(W_resolution):.2f} %")
print(f"Rms atomic motion: {rms_motion:.3f} nm")
print(f"Squared form-factor ratio at Bragg q: {form_ratio:.2f}")
print(f"Width change, smooth factors: {percent(W_factors):.3f} %")
print(f"Peak shift on q grid, smooth factors: {factor_shift:.4f} 1/nm")
print(f"Width with these four effects: {W_all:.5f} 1/nm")
print(f"Their combined width change: {percent(W_all):.2f} %")
print(f"Thickness inferred from that width: {limit/W_all:.2f} nm")
print(f"Attenuation length: {attenuation_length/1000:.1f} um")
print(f"Round-trip absorption to film bottom: {100*loss:.3f} %")
print(f"Expansion coefficient: {expansion:.1e} 1/K")
print(f"Room and growth temperatures: {T_room:.0f}, {T_growth:.0f} K")
print(f"Thermal peak shift: {thermal_shift:.4f} 1/nm")
print(f"One-plane amplitude g: {g:.3e}; Ng: {N*g:.4f}")
print(f"Peak reflectivity, multiple reflection: {peak_multi:.3e}")
print(f"Width change, multiple reflection: {percent(W_multi):.4f} %")
print(f"Refraction peak shift: {shift_multi:.4f} 1/nm")
print(f"Ng = 1 at N = {N_one}, thickness = {N_one*d:.1f} nm")
print(f"There: width/law = {ratio_one:.3f}, reflectivity = {peak_one:.3f}")
print(f"Ng = 4 at N = {N_four}, thickness = {N_four*d:.1f} nm")
print(f"There: width/law = {ratio_four:.3f}, reflectivity = {peak_four:.4f}")
print(f"Widths at Ng = 1 and 4: {W_one:.5f}, {W_four:.5f} 1/nm")
print("all tests passed")
```

Output:

```
Half-maximum root u0: 1.391557
Limit of N d W: 5.566230
Correction coefficient c: 0.60052; from sums: 0.60053
Scherrer constant K: 0.88589
N = 2: N d W from phase sum = 6.283185
N = 3: N d W from phase sum = 5.853681
N = 5: N d W from phase sum = 5.664839
N = 10: N d W from phase sum = 5.590405
N = 40: N d W from phase sum = 5.567731
N = 200: N d W from phase sum = 5.566290
N = 1000: N d W from phase sum = 5.566232
Example: N = 40, d = 0.260 nm, Nd = 10.40 nm
Wavelength: 0.154 nm; in-plane a: 0.325 nm
Bragg q: 24.1661 1/nm; two-theta: 34.453 deg
Width, limiting law: 0.53521 1/nm
Width, phase sum: 0.53536 1/nm
Finite-N width excess: 0.0270 %
Angular width, formula: 0.7869 deg
Angular width, phase sum: 0.7871 deg
Height spread: 4.0 planes rms = 1.04 nm
Width change, height spread: -1.84 %
Strain spread: 0.30 % rms
Strain-only FWHM: 0.1707 1/nm
Width change, strain spread: 3.77 %
Resolution: 0.10 deg = 0.0680 1/nm
Width change, resolution: 0.60 %
Rms atomic motion: 0.010 nm
Squared form-factor ratio at Bragg q: 0.50
Width change, smooth factors: -0.018 %
Peak shift on q grid, smooth factors: -0.0085 1/nm
Width with these four effects: 0.55058 1/nm
Their combined width change: 2.84 %
Thickness inferred from that width: 10.11 nm
Attenuation length: 35.0 um
Round-trip absorption to film bottom: 0.200 %
Expansion coefficient: 4.0e-06 1/K
Room and growth temperatures: 300, 450 K
Thermal peak shift: -0.0145 1/nm
One-plane amplitude g: 6.087e-04; Ng: 0.0243
Peak reflectivity, multiple reflection: 5.926e-04
Width change, multiple reflection: 0.0219 %
Refraction peak shift: 0.0047 1/nm
Ng = 1 at N = 1643, thickness = 427.2 nm
There: width/law = 1.334, reflectivity = 0.580
Ng = 4 at N = 6571, thickness = 1708.5 nm
There: width/law = 3.380, reflectivity = 0.9987
Widths at Ng = 1 and 4: 0.01739, 0.01101 1/nm
all tests passed
```
